# Self-limited oxygen-vacancy formation beneath a high-work-function gate

## Definitions and conventions

A metal gate occupies $x<0$. An oxide of static permittivity $\varepsilon$ and thickness $t$ lies at $x>0$, followed by an SiO$_2$ interlayer and Si. Vacancies form on one plane at $x=d$, with $N_s$ oxygen sites and $N$ vacancies per unit area, and $\theta=N/N_s$. Gaussian units are used, $e>0$ is the elementary charge, and an electron has charge $-e$.

- $\Phi$ is the gate work function, measured to the vacuum level of the adjacent oxide in a stack without vacancies. Any dipole intrinsic to the clean interface is included in it.
- $2I$ is the energy needed to take both electrons from a neutral vacancy in bulk oxide to the local vacuum level, lattice relaxation included. Thus $I$ is the mean depth per electron.
- $E_0$ is the free energy of creating a neutral vacancy and placing the oxygen in a specified reservoir, without the configurational entropy of the sites. If the oxygen chemical potential $\mu_O$ rises, $E_0$ rises equally. For oxygen that oxidizes Si, $\mu_O=\tfrac12(\mu_{\mathrm{SiO_2}}-\mu_{\mathrm{Si}})$.

The basic model assumes doubly charged vacancies, a laterally averaged potential, an ideal metal, equilibrium at the anneal temperature $T$, and no net charge in Si (flat band). These assumptions are examined one at a time below.

## Cost of the first charged vacancy

Removing the two electrons to vacuum costs $2I$; placing them at the gate Fermi level returns $2\Phi$. The transfer therefore contributes $-2(\Phi-I)$.

The remaining charge $q=2e$ attracts its image, which lies at distance $2x$ when the charge is at $x$. The attractive force is $q^2/[\varepsilon(2x)^2]$, so bringing the charge from far away to $d$ changes the energy by

$$
-\int_d^\infty\frac{q^2}{4\varepsilon x^2}\,dx=-\frac{q^2}{4\varepsilon d}=-\frac{e^2}{\varepsilon d}.
$$

The first charged vacancy costs

$$
G_0=E_0-2(\Phi-I)-\frac{e^2}{\varepsilon d}. \tag{1}
$$

Transfer lowers the creation energy when $2(\Phi-I)+e^2/(\varepsilon d)>0$. Apart from the image term, this requires $\Phi>I$; a high work function by itself is not the criterion.

## The dipole and the effective work function

The vacancies carry charge $+2eN$ per area. At flat band the field vanishes on the Si side of the sheet, so the gate carries $-2eN$. Gauss's law gives a field of magnitude $8\pi eN/\varepsilon$ between gate and sheet, pointing towards the gate. The electrostatic potential rises by this field times $d$, and the corresponding energy step is

$$
\Delta=\frac{8\pi e^2Nd}{\varepsilon}. \tag{2}
$$

In SI form, $\Delta=2e^2Nd/(\varepsilon\varepsilon_0)$, with $\varepsilon$ the relative permittivity.

An electron's potential energy is $-e$ times the potential, so the vacuum level beyond the sheet is lower by $\Delta$ than at the gate. The gate Fermi level, which is $\Phi$ below the vacuum level at the gate, is only $\Phi-\Delta$ below the one facing Si:

$$
\Phi_{\rm eff}=\Phi-\Delta. \tag{3}
$$

## Free energy and equilibrium

Two charged vacancies at lateral separation $r$ interact directly and through their images:

$$
v(r)=\frac{4e^2}{\varepsilon}\left[\frac1r-\frac1{\sqrt{r^2+4d^2}}\right].
$$

The plane integral of the bracket is

$$
\lim_{R\to\infty}2\pi\left[R-\sqrt{R^2+4d^2}+2d\right]=4\pi d .
$$

With uncorrelated positions, the interaction energy per area is half of $N^2$ times the integrated interaction, because each pair counts once:

$$
\frac12N^2\frac{4e^2}{\varepsilon}4\pi d=\frac{8\pi e^2N^2d}{\varepsilon}=N\Delta .
$$

The free energy per area, with the entropy of distributing vacancies over sites, is

$$
F=NG_0+\frac{8\pi e^2N^2d}{\varepsilon}
+kT\left[N\ln\frac N{N_s}+(N_s-N)\ln\frac{N_s-N}{N_s}\right].
$$

The derivative of the quadratic term is $16\pi e^2Nd/\varepsilon=2\Delta$, which is also the energy of charge $2e$ at potential $\Delta/e$. In the derivative of the entropy term the constants $+1$ and $-1$ cancel. Setting $\partial F/\partial N=0$ gives

$$
G_0+2\Delta+kT\ln\frac{N}{N_s-N}=0. \tag{4}
$$

The left side rises monotonically from $-\infty$ to $+\infty$ as $N$ runs from 0 to $N_s$, so there is one root. Solving for $\ln N$ by bracketing avoids loss of precision at small densities.

For $N\ll N_s$, set $u=2\Delta/kT$ and $\Delta_s=8\pi e^2N_sd/\varepsilon$. Then $N/N_s=\Delta/\Delta_s=ukT/(2\Delta_s)$. Equation (4) becomes $u+\ln[ukT/(2\Delta_s)]=-G_0/kT$, and exponentiation gives

$$
ue^u=\frac{2\Delta_s}{kT}e^{-G_0/kT},\qquad
\Delta=\frac{kT}{2}W\!\left(\frac{2\Delta_s}{kT}e^{-G_0/kT}\right), \tag{5}
$$

where $W$ is the principal Lambert function.

## Pinning, and what the dipole stops

Insert (1) into (4) and use $\Phi-\Delta=\Phi_{\rm eff}$:

$$
E_0-2(\Phi_{\rm eff}-I)-\frac{e^2}{\varepsilon d}
-kT\ln\frac{N_s-N}{N}=0.
$$

Hence

$$
\Phi_{\rm eff}=I+\frac{E_0}{2}-\frac{e^2}{2\varepsilon d}
-\frac{kT}{2}\ln\frac{N_s-N}{N}. \tag{6}
$$

The gate work function remains only through $N$ in the logarithm. Image attraction and, for $N<N_s/2$, entropy favour vacancies and lower $\Phi_{\rm eff}$.

Ionizing a neutral vacancy that already exists gains, by (6),

$$
2(\Phi_{\rm eff}-I)+\frac{e^2}{\varepsilon d}
=E_0-kT\ln\frac{N_s-N}{N}. \tag{7}
$$

If this is positive, the dipole has stopped net creation while ionization of an existing vacancy is still favourable. In that case the dipole opposes further transfer by raising the cost of new vacancies; it does not send back the electrons already transferred.

## Sensitivity and limits

At fixed $E_0$, $d$ and $T$, differentiate (4) with respect to $\Phi$. Since $dN/N=d\Delta/\Delta$,

$$
-2\,d\Phi+2\,d\Delta+\frac{kT}{1-\theta}\frac{d\Delta}{\Delta}=0.
$$

Solving for $d\Delta/d\Phi$ and subtracting it from one gives

$$
s\equiv\frac{d\Phi_{\rm eff}}{d\Phi}
=\frac{kT}{kT+2\Delta(1-\theta)}. \tag{8}
$$

For $2\Delta\ll kT$ the dipole is negligible, $N\simeq N_se^{-G_0/kT}$ in the dilute regime, and $s\simeq1$. For $2\Delta(1-\theta)\gg kT$, $s$ is small and the work function is pinned.

A change of $E_0$ at fixed $\Phi$ enters (4) as $+dE_0$ instead of $-2\,d\Phi$. Thus

$$
\frac{d\Delta}{dE_0}=-\frac12\frac{d\Delta}{d\Phi},\qquad
\frac{d\Phi_{\rm eff}}{dE_0}=\frac{1-s}{2}. \tag{9}
$$

In the pinned regime of this averaged model, a more oxidizing reservoir raises $\Phi_{\rm eff}$ by nearly half of the increase in $\mu_O$, provided that equilibrium is reached.

## Worked example

The parameters are rough values for a high-k/metal-gate stack on Si and represent no particular high-k compound: $\varepsilon=20$, $t=3$ nm, $d=1.5$ nm, $\Phi=5.0$ eV, $I=3.7$ eV, $E_0=1.7$ eV, $N_s=10$ nm$^{-2}$ and $T=1000$ K. The interlayer is 1 nm thick with permittivity 3.9. With $e^2=1.440$ eV nm, the image term is $1.440/(20\times1.5)=0.048$ eV, and

$$
G_0=1.700-2.600-0.048=-0.948\ \mathrm{eV}.
$$

Transfer changes a cost of 1.70 eV into a gain of 0.95 eV for the first vacancy. The root of (4) is $N=0.234$ nm$^{-2}$, or $2.34\times10^{13}$ cm$^{-2}$, which empties 2.3% of the sites. Then

$$
\Delta=\frac{8\pi(1.440)(0.2339)(1.5)}{20}=0.635\ \mathrm{eV},
\qquad \Phi_{\rm eff}=4.365\ \mathrm{eV}.
$$

The next vacancy costs $-0.948+2(0.635)=0.322$ eV before entropy, which the entropy term balances. An explicit statistical sum over vacancy numbers on 40,000 sites also gives $0.2339$ nm$^{-2}$. The dilute formula (5) gives $\Delta=0.636$ eV. By (7), ionizing an existing vacancy still gains $2(0.665)+0.048=1.38$ eV.

With everything except the gate work function fixed:

| $\Phi$ (eV) | $\Delta$ (eV) | $\Phi_{\rm eff}$ (eV) | $s$ |
|---:|---:|---:|---:|
| 4.0 | 0.0001 | 4.000 | 0.997 |
| 4.4 | 0.111 | 4.289 | 0.281 |
| 4.8 | 0.450 | 4.350 | 0.089 |
| 5.2 | 0.823 | 4.377 | 0.051 |

At 4.4 eV, $G_0=+0.25$ eV, yet entropy already produces a noticeable dipole. Onset at 1000 K is therefore gradual and does not wait for $G_0=0$.

Raising $E_0$ by 0.60 eV at $\Phi=5.0$ eV reduces $N$ to 0.133 nm$^{-2}$ and raises $\Phi_{\rm eff}$ to 4.640 eV. The recovery of 0.275 eV is slightly below half of 0.60 eV, as (9) requires.

If all released oxygen forms SiO$_2$, each formula unit takes two atoms. At 22 units per nm$^3$ the added thickness is $0.2339/(2\times22)=0.005$ nm. A large work-function shift thus needs very little interlayer growth in this model.

## Discrete charges

Vacancies repel and avoid close pairs, which the average potential ignores. To measure the effect, the interaction $v(r)$ was used in a grand-canonical Monte Carlo calculation on a periodic square lattice of $24\times24$ sites, with the long-range periodic sum included. In a weak-coupling case with the same $d/\varepsilon$ ($\varepsilon=200$, $d=15$ nm), it gives $N=0.2280$ nm$^{-2}$ against 0.2257 from (4), a difference of 1% relative to the latter.

For the worked example it gives $N=0.286$ nm$^{-2}$, 22% above the averaged model, and $\Phi_{\rm eff}=4.224$ eV. Equation (4) therefore underestimates the dipole here by 0.14 eV.

The discrete-charge $\Phi_{\rm eff}$ falls from 4.240 to 4.209 eV as $\Phi$ rises from 4.8 to 5.2 eV. The mean slope is $-0.08$, whereas (8) is positive. To trace the sign, add to (4) a term $R(N)$ that contains the whole departure from the averaged cost. Repeating the differentiation gives

$$
s=\frac{B}{2\Delta+B},\qquad
B=\frac{kT}{1-\theta}+N\frac{dR}{dN}. \tag{10}
$$

For a stable state, $2\Delta+B>0$, so the slope is negative when $B<0$. Inserting the Monte Carlo dipoles into the extended balance gives $R\simeq-0.24$ eV at $\Phi=4.8$ eV and $-0.35$ eV at 5.2 eV, while $N$ rises from 0.206 to 0.365 nm$^{-2}$. Hence $N\,dR/dN\simeq-0.11/\ln(0.365/0.206)\simeq-0.20$ eV, and $B\simeq0.09-0.20=-0.11$ eV. With $2\Delta\simeq1.55$ eV, (10) gives $-0.08$. Because $R$ was taken from the same dipoles, this agreement is a consistency check and not independent evidence. $R$ contains both the lowered repulsion energy and the loss of positional entropy of correlated vacancies. The energy part alone gives $N\,dR/dN$ of about $-0.24$ eV, so it is the part that outweighs the entropy term. At low density the sign reverts: near $\Phi=4.4$ eV the slope is about $+0.06$. Pinning survives, with slight overcompensation.

## Other departures from the model

**Vacancies at all depths.** Let $U(x)$ be $e$ times the potential relative to the gate and $n(x)$ the volume density of vacancies. Poisson's equation is $U''=-8\pi e^2n/\varepsilon$, with $U(0)=0$ and $U'(t)=0$. Local equilibrium gives

$$
n=\frac{n_s}{1+\exp\{[E_0-2(\Phi-I)-e^2/(\varepsilon x)+2U]/kT\}} .
$$

With $n_s=N_s^{3/2}$ and no vacancies closer than 0.5 nm to the gate, the total density is 0.626 nm$^{-2}$ and $\Phi_{\rm eff}=4.204$ eV. The field at the gate would then be $8\pi eN/\varepsilon\simeq11$ MV/cm, about twice a rough breakdown field of 5 MV/cm. The density and the field depend strongly on the chosen cutoff: 0.3 nm gives 1.02 nm$^{-2}$ and about 18 MV/cm, and 1.0 nm gives 0.33 nm$^{-2}$ and about 6 MV/cm, while $\Phi_{\rm eff}$ moves only from 4.19 to 4.22 eV. At the 0.5 nm cutoff about a quarter of the sites are vacant. This case shows a tendency, not a state that the oxide can be assumed to sustain.

**Gate connected to Si during the anneal.** Take the Si Fermi level at $\Phi_{\rm Si}=4.6$ eV below vacuum and neglect band bending in Si. The Fermi levels align, so the total drop is $\Phi-\Phi_{\rm Si}$. Subtracting the flat-band drop $\Delta$ leaves $\Phi_{\rm eff}-\Phi_{\rm Si}$, carried by a uniform displacement through the stack. The fraction between gate and sheet is

$$
f=\frac{d/\varepsilon}{t/\varepsilon+t_i/\varepsilon_i}
=\frac{0.075}{0.150+0.256}=0.18,
$$

where $t_i$ and $\varepsilon_i$ belong to the interlayer. Replacing $\Delta$ in (4) by $\Delta+f(\Phi_{\rm eff}-\Phi_{\rm Si})$ gives $\Phi_{\rm eff}=4.316$ eV. Band bending in Si takes up part of the potential difference and brings the result closer to the flat-band value of 4.365 eV. For intrinsic Si at 1000 K, with $n_i\approx8\times10^{17}$ cm$^{-3}$ and a screening length near 6 nm, the result is about 4.34 eV, so more than half of the shift disappears.

**Screening in the gate.** If the field penetrates the metal over a length $\lambda$, continuity of displacement makes it $\varepsilon$ times the oxide field at the surface. The extra drop equals that of an oxide thickness $\varepsilon\lambda$. For $\lambda=0.05$ nm, $d$ in (2) becomes 2.5 nm. With the image term unchanged, $N$ falls to 0.145 nm$^{-2}$, but $\Phi_{\rm eff}$ moves only to 4.344 eV. The density adjusts to supply nearly the same dipole. Thomas–Fermi screening with the same $\lambda$ also weakens the image term, from 0.048 to about 0.028 eV, which raises the result to about 4.35 eV.

**Interlayer image.** The lower permittivity of SiO$_2$ repels the charge. For a thick SiO$_2$ layer, the first image alone gives $\frac{\varepsilon-\varepsilon_i}{\varepsilon+\varepsilon_i}\frac{e^2}{\varepsilon(t-d)}=0.032$ eV, which by (9) would raise $\Phi_{\rm eff}$ by about 0.015 eV. These are upper estimates, because the gate screens the charge: reflection in both gate and interlayer adds two images of the same size as the first but opposite sign, at distance $2t$. For $d=t/2$ they cancel the first term, and only the smaller contribution of more distant images remains.

**Other charge states.** The neutral-to-doubly-charged ratio is $1\times10^{-7}$. If both electrons have the same depth $I$, the singly-to-doubly-charged ratio is $2\exp\{-[\Phi_{\rm eff}-I+3e^2/(4\varepsilon d)]/kT\}=6\times10^{-4}$, with the factor 2 from spin. A second electron bound more deeply than $I$ would raise this ratio.

**Electron transfer time.** For an oxide electron affinity of 2.4 eV, the level lies 1.30 eV below the oxide band edge. The dipole raises that edge by $\Delta$ at the gate, so 1.935 eV is the highest point of the barrier. A rectangular barrier of this height, an effective mass of $0.2m$ and $10^{13}$ attempts per second give a time $(10^{-13}\,\mathrm{s})\exp(2d\sqrt{2m^*\times1.935\,\mathrm{eV}}/\hbar)\simeq1$ ns. On this estimate, electron tunnelling does not limit an anneal lasting seconds.

## Use for real stacks

The thicknesses, permittivity and anneal temperature lie in the general range of high-k/metal-gate processing; $I$ and $E_0$ depend on the oxide and reservoir and must be supplied for each case. In the averaged model, an error $\delta I$ shifts the pinned value by nearly $\delta I$, and an error $\delta E_0$ by nearly half of $\delta E_0$. With discrete charges, where $s$ is slightly negative in the example, both shifts are slightly larger than $\delta I$ and $\delta E_0/2$. Real vacancies do not share one plane. Allowing vacancies at all depths lowers the example by 0.16 eV (it also makes about eight times as many sites available per area, which in (4) alone would account for about half of this shift), and discrete charges in one plane lower it by 0.14 eV; these shifts were computed separately and should not be added. The flat-band field is 4.2 MV/cm in the averaged model and 5.2 MV/cm with discrete charges, so linear dielectric response and freedom from breakdown are uncertain at this gate work function. If oxygen transport to Si is too slow for equilibrium, fewer vacancies form from an initially vacancy-free oxide, and $\Phi_{\rm eff}$ lies between the equilibrium value and $\Phi$. Use after cooling assumes that the anneal density is frozen in. The numerical output lists the values at higher precision than these assumptions warrant for a device prediction.

## Calculated quantities

```
e^2 = 1.4400 eV nm; kT at 1000 K = 0.0862 eV
Gate work function 5.00 eV; level depth I 3.70 eV
Oxide affinity 2.40 eV; level below band edge 1.30 eV
Neutral creation free energy E0 = 1.70 eV
Oxide: eps 20, thickness 3.0 nm, plane at 1.5 nm
Interlayer: eps 3.9, thickness 1.0 nm
Site density Ns = 10.0 nm^-2 = 1.0e+15 cm^-2
Gain from two-electron transfer = 2.600 eV
Image energy of first vacancy = -0.0480 eV
First charged vacancy cost G0 = -0.9480 eV
Equilibrium density N = 0.2339 nm^-2 = 2.339e+13 cm^-2
Same from sum over vacancy numbers = 0.2339 nm^-2
Site fraction emptied = 2.34 %
Dipole step Delta = 0.6348 eV; Lambert form 0.6357 eV
Effective work function = 4.3652 eV
Cost of next vacancy without entropy = 0.3216 eV
Entropy term kT ln((Ns-N)/N) = 0.3216 eV
I + E0/2 = 4.5500 eV
Gain on ionizing an existing vacancy = 1.3784 eV
Gate 4.0 eV: N 4.975e-05 nm^-2, Delta 0.0001 eV, Phi_eff 3.9999 eV, slope 0.9969
Gate 4.4 eV: N 4.083e-02 nm^-2, Delta 0.1108 eV, Phi_eff 4.2892 eV, slope 0.2808
Gate 4.8 eV: N 1.658e-01 nm^-2, Delta 0.4499 eV, Phi_eff 4.3501 eV, slope 0.0887
Gate 5.0 eV: N 2.339e-01 nm^-2, Delta 0.6348 eV, Phi_eff 4.3652 eV, slope 0.0650
Gate 5.2 eV: N 3.033e-01 nm^-2, Delta 0.8233 eV, Phi_eff 4.3767 eV, slope 0.0512
E0 raised by 0.60 eV: N 0.1325 nm^-2, Phi_eff 4.6403 eV
SiO2 grown from released oxygen = 0.00532 nm (at 22 units/nm^3)
Weak-coupling test: Monte Carlo 0.2280 +/- 0.0002, averaged 0.2257 nm^-2
Discrete charges: N = 0.2859 +/- 0.0002 nm^-2
Discrete charges: Delta 0.7759 eV, Phi_eff 4.2241 eV
Discrete charges: N change 22.2 %
Discrete charges: Phi_eff at gate 4.8 eV = 4.2403 eV
Discrete charges: Phi_eff at gate 5.2 eV = 4.2085 eV
Discrete charges: mean slope 4.8-5.2 eV = -0.080
Depth spread from 0.5 nm: N 0.6258 nm^-2, Phi_eff 4.2037 eV
Gate joined to Si (Fermi depth 4.6 eV): N 0.2520 nm^-2, Phi_eff 4.3161 eV
Gate screening 0.05 nm: N 0.1450 nm^-2, Phi_eff 4.3442 eV
Image energy from interlayer = 0.0323 eV
Neutral / doubly charged ratio = 1.13e-07
Singly / doubly charged ratio, equal levels = 5.85e-04
Gate-side oxide field at flat band = 4.23 MV/cm (rough breakdown 5 MV/cm)
Tunnelling: mass 0.2 m, barrier 1.935 eV, attempts 1e+13 /s
Tunnelling time to gate = 1.4e-09 s
```
